# Zero-field clock transitions of a spin-1 defect with nonzero E: test program

```python
"""Zero-field clock transition of a spin-1 defect.

Result under test: for H/h = D(Sz^2-2/3) + E(Sx^2-Sy^2) + gamma B.S with
D > |E| > 0, the transition frequencies have zero slope at B = 0, and for
axial B the curvatures are +gamma^2/|E| and -gamma^2/|E| (from state 0) and
2 gamma^2/|E| (between the upper two levels).
D, E: zero-field splittings (MHz); gamma = g muB/h (MHz/mT); B: field (mT).
Levels are sorted upward: state 0, lower, upper. Times are in microseconds.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

# Spin matrices from the ladder operator, basis m = +1, 0, -1
raising = np.zeros((3, 3), complex)
raising[0, 1] = raising[1, 2] = np.sqrt(2)
lowering = raising.conj().T
Sx = (raising + lowering) / 2
Sy = (raising - lowering) / 2j
Sz = np.diag([1.0, 0.0, -1.0]).astype(complex)
one = np.eye(3)
assert np.allclose(Sx @ Sy - Sy @ Sx, 1j * Sz)

g_free = abs(const.physical_constants["electron g factor"][0])
mu_B = const.physical_constants["Bohr magneton"][0]
gamma = g_free * mu_B / const.h * 1e-9  # MHz/mT


def hamiltonian(D, E, Bx=0.0, By=0.0, Bz=0.0):
    Bx, By, Bz = np.broadcast_arrays(Bx, By, Bz)
    zero_field = D * (Sz @ Sz - 2 * one / 3) + E * (Sx @ Sx - Sy @ Sy)
    return zero_field + gamma * (Bx[..., None, None] * Sx
                                 + By[..., None, None] * Sy
                                 + Bz[..., None, None] * Sz)


def frequencies(D, E, Bx=0.0, By=0.0, Bz=0.0):
    """0->lower, 0->upper, lower->upper, by diagonalization."""
    e = np.linalg.eigvalsh(hamiltonian(D, E, Bx, By, Bz))
    return np.stack([e[..., 1] - e[..., 0], e[..., 2] - e[..., 0],
                     e[..., 2] - e[..., 1]], axis=-1)


def curvature(D, E, axis, step):
    """Second difference of the three frequencies along one field axis."""
    plus, minus = np.zeros(3), np.zeros(3)
    plus[axis], minus[axis] = step, -step
    return (frequencies(D, E, *plus) + frequencies(D, E, *minus)
            - 2 * frequencies(D, E)) / step**2


# Closed-form axial levels against diagonalization, three of the four sign
# combinations of D and E
for D_t, E_t, B_t in [(1300, 20, 0.4), (900, -150, 7.0), (-700, 60, 3.0)]:
    root = np.hypot(E_t, gamma * B_t)
    formula = np.sort([-2 * D_t / 3, D_t / 3 - root, D_t / 3 + root])
    numeric = np.linalg.eigvalsh(hamiltonian(D_t, E_t, Bz=B_t))
    assert np.allclose(numeric, formula, atol=1e-9)

# Example parameters: rough values, one of the two basal divacancies in 4H-SiC
D, E = 1300.0, 20.0
noise_mT = 0.01
temperature = 5.0
f_zero = frequencies(D, E)

# Zero-field states: no moment, and one spin component joins each pair
_, states = np.linalg.eigh(hamiltonian(D, E))
elements = [np.abs(states.conj().T @ S @ states) for S in (Sx, Sy, Sz)]
largest_moment = max(np.max(np.diag(m)) for m in elements)
assert largest_moment < 1e-10
for matrix, pair in zip(elements, [(0, 2), (0, 1), (1, 2)]):
    expected = np.zeros((3, 3))
    expected[pair] = expected[pair[::-1]] = 1
    assert np.allclose(matrix, expected, atol=1e-10)

# One-sided slopes (a central difference would vanish even for E = 0)
tiny = 1e-4
slopes = []
for axis in range(3):
    field = np.zeros(3)
    field[axis] = tiny
    slopes.append((frequencies(D, E, *field) - f_zero) / tiny)
assert np.max(np.abs(slopes)) < 1e-3 * gamma
slope_without_E = ((frequencies(D, 0.0, Bz=tiny)
                    - frequencies(D, 0.0)) / tiny)[1]
assert abs(slope_without_E / gamma - 1) < 1e-5

# Axial curvature over a range of E, both signs
curvature_table = {}
for E_t in (5.0, 10.0, 20.0, 40.0, -40.0):
    numeric = curvature(D, E_t, 2, 0.02 * abs(E_t) / gamma)
    formula = gamma**2 / abs(E_t) * np.array([-1, 1, 2])
    assert np.allclose(numeric, formula, rtol=1e-3)
    curvature_table[E_t] = numeric[1]

# Transverse curvatures, on the example and on a strongly rhombic case
for D_t, E_t in [(D, E), (1000.0, 250.0)]:
    cx = curvature(D_t, E_t, 0, 1 / gamma)
    cy = curvature(D_t, E_t, 1, 1 / gamma)
    x_unit = 2 * gamma**2 / (D_t + E_t)
    y_unit = 2 * gamma**2 / (D_t - E_t)
    assert np.allclose(cx, x_unit * np.array([1, 2, 1]), rtol=1e-3)
    assert np.allclose(cy, y_unit * np.array([2, 1, -1]), rtol=1e-3)
curv_x = curvature(D, E, 0, 1 / gamma)[1]
curv_y = curvature(D, E, 1, 1 / gamma)[1]

# Finite-field shifts and the first correction to the quadratic law
shift_rows = []
for B_t in (0.01, 0.1, 1.0):
    exact = frequencies(D, E, Bz=B_t)[1] - f_zero[1]
    shift_rows.append((B_t, exact, (gamma * B_t)**2 / (2 * E)))
B_t, exact, quadratic = shift_rows[1]
quartic = (gamma * B_t)**4 / (8 * E**3)
assert abs((quadratic - exact) / quartic - 1) < 0.05

# Free-precession coherence of 0->upper under static Gaussian axial noise
u = np.linspace(-8, 8, 4001)
weight = np.exp(-u**2 / 2)
weight /= weight.sum()
sigma = gamma * noise_mT


def decay_time(bias_mT, longest):
    f = frequencies(D, E, Bz=bias_mT + noise_mT * u)[:, 1]
    f = f - np.sum(weight * f)

    def excess(t):
        return abs(np.sum(weight * np.exp(2j * np.pi * t * f))) - np.exp(-1)
    return brentq(excess, 1e-3, longest)


t_clock = decay_time(0.0, 2000.0)
t_linear = decay_time(10.0, 5.0)
t_clock_formula = E * np.sqrt(np.exp(4) - 1) / (2 * np.pi * sigma**2)
t_linear_formula = np.sqrt(2) / (2 * np.pi * sigma)
assert abs(t_clock / t_clock_formula - 1) < 5e-3
# At 10 mT the slope is still slightly below gamma, hence 1 percent
assert abs(t_linear / t_linear_formula - 1) < 1e-2

# Equal noise along x, y and z: full average against the product law
side = np.linspace(-6, 6, 25)
long_side = np.linspace(-6, 6, 241)
X, Y, Z = np.meshgrid(side, side, long_side, indexing="ij")
w3 = np.exp(-(X**2 + Y**2 + Z**2) / 2)
w3 /= w3.sum()
f3 = frequencies(D, E, noise_mT * X, noise_mT * Y, noise_mT * Z)[..., 1]
coherence_3d = abs(np.sum(
    w3 * np.exp(2j * np.pi * t_clock * (f3 - f_zero[1]))))
coefficients = np.array([2 / (D + E), 1 / (D - E), 1 / (2 * E)])
angles = 2 * np.pi * t_clock * coefficients * sigma**2
product_law = np.prod((1 + 4 * angles**2)**-0.25)
assert abs(coherence_3d - product_law) < 2e-3

# One spin-1/2 nucleus with isotropic coupling A: slope of each branch
A = 1.0
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1.0, -1.0])]
B_small = 1e-3
H6 = np.kron(hamiltonian(D, E, Bz=B_small), np.eye(2))
H6 = H6 + A * sum(np.kron(S, p / 2) for S, p in zip((Sx, Sy, Sz), pauli))
e6 = np.linalg.eigvalsh(H6)
nuclear_slope = (e6[5] - e6[4]) / (2 * B_small)
assert abs(nuclear_slope / (gamma * A / (2 * E)) - 1) < 1e-2
assert (e6[1] - e6[0]) < 1e-2 * (e6[5] - e6[4])
t_nucleus = decay_time(A / (2 * gamma), 2000.0)

# Residual axial field, and response to changes of D and E
B_res = 0.05
d = 1e-4
residual_slope = (frequencies(D, E, Bz=B_res + d)[1]
                  - frequencies(D, E, Bz=B_res - d)[1]) / (2 * d)
slope_formula = gamma**2 * B_res / np.hypot(E, gamma * B_res)
assert abs(residual_slope / slope_formula - 1) < 1e-5
t_residual = decay_time(B_res, 2000.0)
assert t_linear < t_residual < t_clock and t_linear < t_nucleus < t_clock
response_D = (frequencies(D + 0.01, E)[1] - f_zero[1]) / 0.01
response_E = (frequencies(D, E + 0.01)[1] - f_zero[1]) / 0.01
assert abs(response_D - 1) < 1e-6 and abs(response_E - 1) < 1e-6
rms_shift = sigma**2 / (2 * E)
D_per_K = 0.1
drift_mK = rms_shift / D_per_K * 1e3
thermal_ratio = const.h * D * 1e6 / (const.k * temperature)

print(f"D (rough input) = {D:.0f} MHz")
print(f"E (rough input) = {E:.0f} MHz")
print(f"free-electron g = {g_free:.5f}")
print(f"gamma = {gamma:.3f} MHz/mT")
print(f"zero field, 0->lower = {f_zero[0]:.3f} MHz")
print(f"zero field, 0->upper = {f_zero[1]:.3f} MHz")
print(f"zero field, lower->upper = {f_zero[2]:.3f} MHz")
print(f"largest <S> component at B=0 = {largest_moment:.1e}")
print(f"one-sided step for slopes = {tiny:.0e} mT")
print(f"0->upper one-sided z slope = {slopes[2][1]:.5f} MHz/mT")
print(f"same slope with E=0 = {slope_without_E:.3f} MHz/mT")
for E_t, value in curvature_table.items():
    print(f"0->upper z curvature (finite step), E={E_t:.0f} MHz: {value:.3f} MHz/mT^2")
print(f"0->upper x curvature, example = {curv_x:.4f} MHz/mT^2")
print(f"0->upper y curvature, example = {curv_y:.4f} MHz/mT^2")
print(f"field where gamma B = E: {E / gamma:.4f} mT")
for B_t, exact, quadratic in shift_rows:
    print(f"0->upper shift at {B_t:.2f} mT: exact {exact:.5f} MHz, "
          f"quadratic {quadratic:.5f} MHz")
print(f"rms field noise per axis (rough input) = {noise_mT:.2f} mT")
print(f"noise as frequency, sigma = {sigma:.4f} MHz")
print(f"mean quadratic shift from z noise = {rms_shift * 1e3:.3f} kHz")
print(f"1/e time at clock point, numeric = {t_clock:.1f} us")
print(f"1/e time at clock point, formula = {t_clock_formula:.1f} us")
print(f"1/e time at 10 mT bias, numeric = {t_linear:.3f} us")
print(f"1/e time, full slope, formula = {t_linear_formula:.3f} us")
print(f"ratio of numeric 1/e times = {t_clock / t_linear:.0f}")
print(f"coherence at clock 1/e time, z noise = {np.exp(-1):.3f}")
print(f"same with x, y, z noise, numeric = {coherence_3d:.3f}")
print(f"same with x, y, z noise, product law = {product_law:.3f}")
print(f"nuclear coupling A (chosen) = {A:.1f} MHz")
print(f"branch slope at B=0 from A = {nuclear_slope:.3f} MHz/mT")
print(f"1/e time with this nucleus = {t_nucleus:.1f} us")
print(f"residual axial field (rough input) = {B_res:.2f} mT")
print(f"slope at residual field = {residual_slope:.3f} MHz/mT")
print(f"1/e time at residual field = {t_residual:.1f} us")
print(f"0->upper response to D = {response_D:.4f} MHz/MHz")
print(f"0->upper response to E = {response_E:.4f} MHz/MHz")
print(f"drift of D with T (assumed input) = {D_per_K:.1f} MHz/K")
print(f"T drift equal to mean noise shift = {drift_mK:.1f} mK")
print(f"temperature of use = {temperature:.0f} K")
print(f"hD/kT at that temperature = {thermal_ratio:.4f}")
print("no test failed")
```

Output:

```
D (rough input) = 1300 MHz
E (rough input) = 20 MHz
free-electron g = 2.00232
gamma = 28.025 MHz/mT
zero field, 0->lower = 1280.000 MHz
zero field, 0->upper = 1320.000 MHz
zero field, lower->upper = 40.000 MHz
largest <S> component at B=0 = 2.2e-17
one-sided step for slopes = 1e-04 mT
0->upper one-sided z slope = 0.00196 MHz/mT
same slope with E=0 = 28.025 MHz/mT
0->upper z curvature (finite step), E=5 MHz: 157.064 MHz/mT^2
0->upper z curvature (finite step), E=10 MHz: 78.532 MHz/mT^2
0->upper z curvature (finite step), E=20 MHz: 39.266 MHz/mT^2
0->upper z curvature (finite step), E=40 MHz: 19.633 MHz/mT^2
0->upper z curvature (finite step), E=-40 MHz: 19.633 MHz/mT^2
0->upper x curvature, example = 2.3800 MHz/mT^2
0->upper y curvature, example = 1.2272 MHz/mT^2
field where gamma B = E: 0.7136 mT
0->upper shift at 0.01 mT: exact 0.00196 MHz, quadratic 0.00196 MHz
0->upper shift at 0.10 mT: exact 0.19539 MHz, quadratic 0.19635 MHz
0->upper shift at 1.00 mT: exact 14.42961 MHz, quadratic 19.63495 MHz
rms field noise per axis (rough input) = 0.01 mT
noise as frequency, sigma = 0.2802 MHz
mean quadratic shift from z noise = 1.963 kHz
1/e time at clock point, numeric = 296.7 us
1/e time at clock point, formula = 296.7 us
1/e time at 10 mT bias, numeric = 0.805 us
1/e time, full slope, formula = 0.803 us
ratio of numeric 1/e times = 369
coherence at clock 1/e time, z noise = 0.368
same with x, y, z noise, numeric = 0.347
same with x, y, z noise, product law = 0.347
nuclear coupling A (chosen) = 1.0 MHz
branch slope at B=0 from A = 0.700 MHz/mT
1/e time with this nucleus = 41.7 us
residual axial field (rough input) = 0.05 mT
slope at residual field = 1.959 MHz/mT
1/e time at residual field = 11.8 us
0->upper response to D = 1.0000 MHz/MHz
0->upper response to E = 1.0000 MHz/MHz
drift of D with T (assumed input) = 0.1 MHz/K
T drift equal to mean noise shift = 19.6 mK
temperature of use = 5 K
hD/kT at that temperature = 0.0125
no test failed
```
